# Critical radius of oxygen precipitates that emit self-interstitials in silicon

## A radius that depends on the wrong solute

Take silicon at 1000 °C holding eight times as much dissolved oxygen as its solubility. With the rough material values given below, a spherical oxide precipitate must exceed a radius of 0.49 nm to grow, provided that the silicon self-interstitials are at their equilibrium concentration. Raise the interstitial concentration tenfold, leave the oxygen and the temperature alone, and the radius becomes 1.37 nm. Raise it 45-fold, and in this model, where emission is the only way to relieve strain, no sphere can keep growing. The position of that threshold is only roughly known: it moves between about 30 and 60 for plausible values of the oxygen solubility.

The link is volume. Oxide needs more room than the silicon it replaces, and the precipitate makes room by ejecting silicon atoms into interstitial positions. Ejection costs free energy when interstitials are already in excess. This matters for gettering, because precipitates can trap metal impurities only if they survive the heat treatment.

## The reaction and its chemical free energy

A precipitate contains \(N\) formula units of SiO\(_2\). It has consumed \(2N\) dissolved oxygen atoms and \(N\) lattice silicon atoms, and has ejected \(M\) further silicon atoms as self-interstitials:

\[
2N\,\mathrm{O}+(N+M)\,\mathrm{Si}\;\rightarrow\;N\,\mathrm{SiO_2}+M\,\mathrm{I}.
\]

The chemical part of the free energy of formation is products minus reactants,

\[
G_{\rm ch}=N\mu_{\rm ox}+M\mu_I-2N\mu_O-(N+M)\mu_{\rm Si}
=N(\mu_{\rm ox}-2\mu_O-\mu_{\rm Si})+M(\mu_I-\mu_{\rm Si}).
\]

Both solutes are dilute. If \(n\) atoms occupy \(n_s\) sites, the number of arrangements is \(W(n)=n_s!/[n!\,(n_s-n)!]\). Adding the \(n\)-th atom multiplies it by

\[
\frac{W(n)}{W(n-1)}=\frac{n_s-n+1}{n}\approx\frac{n_s}{n}.
\]

The entropy thus rises by \(k\ln(n_s/n)\), and the chemical potential is a constant plus \(kT\ln(n/n_s)\). Relative to equilibrium, with concentration \(C\),

\[
\mu-\mu^{\rm eq}=kT\ln\frac{C}{C^{\rm eq}} .
\]

The reference state is flat, unstressed oxide in equilibrium with silicon. There \(\mu_{\rm ox}=2\mu_O^{\rm eq}+\mu_{\rm Si}\) and \(\mu_I^{\rm eq}=\mu_{\rm Si}\). Define \(S_O=C_O/C_O^{\rm eq}\), \(S_I=C_I/C_I^{\rm eq}\), and

\[
F=2kT\ln S_O,\qquad x=kT\ln S_I .
\]

Then

\[
G_{\rm ch}=-NF+Mx .
\]

The factor 2 in \(F\) counts the oxygen atoms per unit. The second term is positive for \(S_I>1\), since each emitted atom enters an already crowded bath.

Vacancies fit the same scheme if recombination keeps \(C_IC_V\) at its equilibrium value. Then \(\mu_V=-x\), and absorbing a vacancy changes the free energy by \(+x\), the same as emitting an interstitial. \(M\) may be read as the sum of the two. Without that local equilibrium, the two channels have different costs and must be treated separately.

## How much room is missing

Let \(v\) be the unstressed volume per SiO\(_2\) unit and \(v_{\rm Si}\) the volume per silicon site. The oxide wants the volume \(Nv\); the vacated sites offer \((N+M)v_{\rm Si}\). With \(\beta=M/N\), the misfit volume is

\[
\Delta V=Nv-(N+M)v_{\rm Si}=Nv_{\rm Si}(\beta_0-\beta),\qquad
\beta_0=\frac{v}{v_{\rm Si}}-1 .
\]

Emission of \(\beta_0\) interstitials per unit would remove all strain. With less emission the oxide is compressed; with more, it is stretched.

The energy of a remaining misfit follows from isotropic linear elasticity. Outside a sphere of radius \(R\), the radial displacement \(u=A/r^2\) satisfies equilibrium and vanishes far away. Its dilation \(u'+2u/r\) is zero, so the radial stress is \(2\mu u'=-4\mu A/r^3\), with \(\mu\) the shear modulus of silicon. Setting this equal to \(-p\) at \(r=R\) gives \(A=pR^3/(4\mu)\). The cavity therefore opens by

\[
4\pi R^2u(R)=4\pi A=\frac{\pi pR^3}{\mu}=\frac{3pV}{4\mu},\qquad V=\frac{4\pi R^3}{3}.
\]

The oxide, with bulk modulus \(K\), shrinks by \(pV/K\). Together the two changes must make up the misfit:

\[
\Delta V=pV\left(\frac{3}{4\mu}+\frac1K\right)=\frac{pV}{K_{\rm eff}},\qquad
K_{\rm eff}=\frac{4\mu K}{3K+4\mu}.
\]

Pressure grows linearly with misfit, so the stored energy is \(\tfrac12p\,\Delta V=\tfrac12K_{\rm eff}\Delta V^2/V\). To leading order in the misfit we may put \(V=Nv\), and obtain

\[
E_{\rm el}=\tfrac12\kappa N(\beta_0-\beta)^2,\qquad
\kappa=\frac{K_{\rm eff}v_{\rm Si}^2}{v}.
\]

The shear modulus of the oxide does not enter, because the oxide is compressed uniformly.

## The free energy and its saddle

A sphere of volume \(Nv\) has area \((36\pi)^{1/3}(Nv)^{2/3}\). With a constant interface energy \(\sigma\),

\[
G(N,M)=-NF+Mx+\tfrac12\kappa N\left(\beta_0-\frac MN\right)^2
+\sigma(36\pi)^{1/3}(Nv)^{2/3}.
\]

The precipitate can adjust its emission at fixed \(N\). Setting the derivative with respect to \(M\) to zero gives

\[
x-\kappa\left(\beta_0-\frac MN\right)=0
\quad\Rightarrow\quad
\beta^*=\beta_0-\frac{x}{\kappa}.
\]

The second derivative is \(\kappa/N>0\), so this is a minimum. Emission stops where the strain energy relieved by one more interstitial equals the cost \(x\) of releasing it. The cost per unit at this point is

\[
\beta^*x+\tfrac12\kappa(\beta_0-\beta^*)^2
=\beta_0x-\frac{x^2}{\kappa}+\frac{x^2}{2\kappa}
=\beta_0x-\frac{x^2}{2\kappa}.
\]

Completing the square in \(M\) turns the free energy into

\[
G=-gN+\sigma(36\pi)^{1/3}(Nv)^{2/3}+\frac{\kappa}{2N}(M-\beta^*N)^2,
\qquad
g=F-\beta_0x+\frac{x^2}{2\kappa}.
\]

The quantity \(g\) is the net driving force per SiO\(_2\) unit. Along the valley floor \(M=\beta^*N\) the last term vanishes. Let \(r\) be the radius of the unstressed oxide, so that \(N=4\pi r^3/(3v)\). Then

\[
G(r)=-\frac{4\pi r^3}{3v}g+4\pi r^2\sigma,\qquad
\frac{dG}{dr}=4\pi r\left(2\sigma-\frac{rg}{v}\right).
\]

For \(g>0\) the derivative changes from positive to negative at

\[
r^*=\frac{2\sigma v}{g}.
\]

This is a maximum along the valley and a minimum across it, hence a saddle. Smaller precipitates lower their free energy by shrinking, larger ones by growing, as long as emission keeps them on the valley floor. For the barrier, insert \(g/v=2\sigma/r^*\):

\[
G^*=4\pi\sigma r^{*2}-\frac{8\pi}{3}\sigma r^{*2}
=\frac{4\pi}{3}\sigma r^{*2}
=\frac{16\pi\sigma^3v^2}{3g^2}.
\]

## Why the radius increases, and when

Hold \(T\), \(S_O\) and \(\sigma\) fixed and vary \(S_I\). From the expression for \(g\),

\[
\frac{dg}{dx}=-\beta_0+\frac{x}{\kappa}=-\beta^* .
\]

The shift of \(\beta^*\) itself does not contribute at first order, because the cost was already minimal with respect to emission. Since \(r^*\propto1/g\) and \(dx=kT\,d\ln S_I\),

\[
\frac{dr^*}{d\ln S_I}=-\frac{r^*}{g}\frac{dg}{dx}kT
=r^*\frac{kT\beta^*}{g}.
\]

The critical radius increases with interstitial supersaturation under two conditions: \(g>0\), so that a critical radius exists, and \(\beta^*>0\), so that the precipitate is a net emitter. The rise becomes steep when \(g\) is small, since the same loss of driving force is then a larger fraction of what is left.

**The end of the range.** The condition \(g=0\) reads \(x^2-2\kappa\beta_0x+2\kappa F=0\). Its smaller root is

\[
x_{\rm th}=\kappa\beta_0\left[1-\sqrt{1-\frac{2F}{\kappa\beta_0^2}}\right],
\qquad F<\tfrac12\kappa\beta_0^2 .
\]

Between \(x_{\rm th}\) and \(\kappa\beta_0\), where \(\beta^*\) reaches zero, \(g\) is negative. Both the volume and surface terms then increase with size, and spheres on the valley floor shrink, whatever their size. "The critical radius increases" is no longer a proper description there: it has diverged.

If instead \(F>\tfrac12\kappa\beta_0^2\), the driving force could pay for a fully strained precipitate. The formula would then give a finite radius \(2\sigma v/(F-\tfrac12\kappa\beta_0^2)\) at zero emission. But the misfit at that point is so large that linear elasticity no longer supports the number.

**Near the threshold.** A first-order expansion gives \(g\approx\beta_{\rm th}(x_{\rm th}-x)\), with \(\beta_{\rm th}=\beta_0-x_{\rm th}/\kappa\). Therefore

\[
r^*\approx\frac{2\sigma v}{\beta_{\rm th}\,kT\ln(S_{\rm th}/S_I)} .
\]

**Emission fixed at full relief.** If \(\beta=\beta_0\) is imposed, or \(\kappa\to\infty\), the driving force is \(g=F-\beta_0x\). It vanishes at \(S_I=S_O^{2/\beta_0}\). Leaving out the positive term \(x^2/(2\kappa)\) overstates the rise of the radius, because the precipitate is denied the option of keeping some strain.

## A Czochralski-type example

The inputs are rough typical values for oxygen-rich silicon at 1000 °C, where \(kT=0.1097\) eV:

- oxygen: \(C_O=8\times10^{17}\) cm\(^{-3}\), solubility \(1\times10^{17}\) cm\(^{-3}\), so \(S_O=8\);
- interface energy: \(\sigma=0.40\) J/m\(^2\), or 2.497 eV/nm\(^2\);
- volumes: \(v=0.0450\) nm\(^3\), \(v_{\rm Si}=0.020024\) nm\(^3\);
- moduli: \(\mu=65\) GPa for silicon, \(K=35\) GPa for the oxide.

The derived constants are

\[
F=2(0.1097)\ln8=0.456\ \text{eV},\qquad
\beta_0=\frac{0.0450}{0.020024}-1=1.247,
\]

\[
K_{\rm eff}=\frac{4(65)(35)}{3(35)+4(65)}=24.9\ \text{GPa},\qquad
\kappa=1.387\ \text{eV}.
\]

For \(S_I=10\), \(x=0.2526\) eV, and

\[
g=0.4563-1.2473(0.2526)+\frac{(0.2526)^2}{2(1.3865)}=0.164\ \text{eV},
\]

\[
r^*=\frac{2(2.497)(0.0450)}{0.1642}=1.37\ \text{nm}.
\]

The same arithmetic for other interstitial concentrations gives:

| \(S_I\) | \(\beta^*\) | \(g\) (eV) | \(r^*\) (nm) | \(N^*\) | \(G^*/kT\) |
|---|---|---|---|---|---|
| 0.3 | 1.34 | 0.627 | 0.36 | 4 | 12 |
| 1 | 1.25 | 0.456 | 0.49 | 11 | 23 |
| 3 | 1.16 | 0.311 | 0.72 | 35 | 50 |
| 10 | 1.07 | 0.164 | 1.37 | 240 | 180 |
| 30 | 0.98 | 0.041 | 5.5 | 15000 | 2900 |

The first row shows the opposite case. When interstitials are scarce, emission is rewarded, the precipitate emits more than strain relief requires, and the critical radius falls. The oxide is then stretched, with \(\Delta V/V=-4\) %.

From \(S_I=1\) to 10 the emission per unit drops by 15 %, while the driving force drops by 64 %. The precipitate still emits most of the atoms it would like to emit, but pays for each. The slope \(dr^*/d\ln S_I\) grows from 0.15 nm at \(S_I=1\) to 0.97 nm at 10 and 14 nm at 30.

The threshold lies at \(x_{\rm th}=0.416\) eV, or \(S_I=44\). There \(\beta_{\rm th}=1.247-0.416/1.387=0.947\), and the near-threshold formula gives 5.6 nm at \(S_I=30\), against 5.5 nm from the full expression. Fixed full relief would put the threshold at \(8^{2/1.247}=28\) and would give 1.59 nm at \(S_I=10\), 16 % above the relaxed result. At \(S_I=30\) the two descriptions disagree even on whether a critical radius exists.

Consider a precipitate of radius 1.0 nm formed earlier at lower temperature. If its emission adjusts to the conditions at 1000 °C before its size changes much, it grows at \(S_I=3\) and dissolves at \(S_I=10\), with equal oxygen content. New nucleation is affected more strongly. Between \(S_I=1\) and 3 the barrier rises by about 27 \(kT\), which lowers the factor \(e^{-G^*/kT}\) by roughly twelve orders of magnitude. This ratio is indicative at best, because the smaller nucleus has eleven units and \(\sigma\) is held constant; the curvature correction below would about halve the rise.

## What the model leaves out

**Oxygen solubility.** Raising the solubility by 20 % lowers \(F\) by \(2kT\ln1.2=0.040\) eV. At \(S_I=10\) this takes \(r^*\) from 1.37 to 1.81 nm, an increase of 32 %. A small error in \(F\) matters because \(g\) is the difference of two larger terms. The threshold is just as sensitive: the same 20 % lowers it from \(S_I=44\) to 30, while a solubility of \(8.7\times10^{16}\) cm\(^{-3}\) raises it to 60. The value of \(v_{\rm Si}\) used here is that of room temperature; about 1 % of thermal expansion moves the threshold to between 48 and 49. The interface energy is also uncertain, but \(r^*\) is proportional to it, so a constant \(\sigma\) cancels from the ratio \(r^*(10)/r^*(1)=2.8\).

**Curvature.** Suppose that \(\sigma(r)=\sigma(1-2\delta/r)\), with \(\delta=0.1\) nm chosen to gauge the effect. The surface term becomes \(4\pi\sigma(r^2-2\delta r)\). With \(r_0=2\sigma v/g\), the stationary condition is

\[
r^2-r_0r+\delta r_0=0,\qquad
r^*=\frac{r_0}{2}\left(1+\sqrt{1-\frac{4\delta}{r_0}}\right),
\]

where the larger root is the maximum. The radius falls from 0.49 to 0.35 nm at \(S_I=1\), but only from 1.37 to 1.26 nm at \(S_I=10\). In the first case the maximum even lies slightly below \(G(0)=0\), so the continuum picture gives no meaningful nucleation barrier there. In the second case a barrier remains, but it falls from about 180 to about 100 \(kT\).

**Finite strain.** At \(S_I=10\) the residual misfit is \(\Delta V/V=8\) %, and at 30 it is 12 %. Using the cavity volume \((N+M)v_{\rm Si}\) instead of \(Nv\) in the elastic energy, and minimizing numerically over \(\beta\), changes the radius at \(S_I=10\) from 1.37 to 1.38 nm. At \(S_I=30\) the same change takes the radius from 5.5 to 6.3 nm, and the threshold moves from \(S_I=44\) to 41. This measures one ambiguity beyond the leading-order elastic energy, not the whole nonlinear error.

**Shape.** Under equal pressure, a thin disc-shaped cavity opens more easily than a sphere of the same volume. Assume that shear stress in the oxide has relaxed by flow, so that the oxide transmits only pressure. A disc then stores less strain energy. For axis ratio \(q\le1\), write the opening as \(pVs(q)/\mu\). The sphere has \(s=3/4\). Linear elasticity gives \(s\approx a/q\) for a thin disc, with \(a=2(1-\nu)/\pi\) and Poisson ratio \(\nu=0.22\); this limit is quoted here, not derived. A simple interpolation is

\[
s(q)=a\left(q+\frac1q\right)-2a+\frac34 .
\]

The area, and with it the effective \(\sigma\), is multiplied by the ratio of the spheroid's area to that of a sphere of equal volume. A search over \(q\) from 0.02 to 0.999 finds the lowest barrier at the spherical end for both \(S_I=10\) and 30. At the sphere's threshold, however, a disc with \(q\approx0.05\) still has a finite barrier, of order 5000 \(kT\). Under this assumption the threshold belongs to spheres and does not forbid existing large plates. This disc emits nothing, and its misfit exceeds half its volume. Yet it opens so easily that its pressure, about 3 GPa, is no higher than that of the sphere at the same \(S_I\). The barrier is a rough figure: the exact linear-elastic compliance of a spheroidal cavity lies up to about 10 % below the interpolation and gives about 5800 \(kT\), lower than the sphere's barrier from an \(S_I\) between 33 and 36 upward. The stress concentration at the rim and the anisotropy of \(\sigma\) are ignored.

## Beside a real wafer

The oxygen content and temperature resemble those of a precipitate-growth anneal in Czochralski silicon. The values of \(S_I\) are chosen, not measured. Real precipitates may also be plates or faceted particles, with an interface energy that depends on orientation. The model has no plastic relief. Near the threshold the pressure is about 3.3 GPa, and by the rough criterion \(p>\mu b/r\), with Burgers vector \(b=0.384\) nm, spheres larger than 7 to 8 nm could punch out dislocation loops and go on growing. Where stacking faults already exist they absorb interstitials at modest supersaturation, so large values of \(S_I\) may not be sustained.

The assumption most easily broken is the fixed interstitial bath. Each precipitated oxygen atom releases about \(\beta_0/2\) interstitials. In a crystal without sinks, reaching the threshold would require the oxygen fraction

\[
f=\frac{2(S_{\rm th}-1)C_I^{\rm eq}}{\beta_0C_O}\approx9\times10^{-6},
\]

using the rough value \(C_I^{\rm eq}=10^{11}\) cm\(^{-3}\). With this value, precipitation of about a hundred-thousandth of the oxygen would move the critical radius from 0.49 nm to infinity. The fraction is proportional to \(C_I^{\rm eq}\), which is poorly known, but even a tenfold larger value would leave it below \(10^{-4}\). Appreciable precipitation of spheres thus needs surfaces, dislocations, vacancies or other sinks to remove the interstitials, and \(S_I\) is set by the balance between emission and removal.

There is also a local excess around each growing precipitate. In steady diffusion, oxygen arrives at a rate of at most \(4\pi rD_O(C_O-C_O^{\rm eq})\), and interstitials leave at \(4\pi rD_IC_I^{\rm eq}\Delta S_I\). Equating the second to \(\beta_0/2\) times the first gives

\[
\Delta S_I\le\frac{\beta_0D_O(C_O-C_O^{\rm eq})}{2D_IC_I^{\rm eq}}\approx1.1
\]

for a bath with \(S_I\ge1\), with rough values \(D_O=10^{-11}\) cm\(^2\)/s and \(D_IC_I^{\rm eq}=4\times10^6\) cm\(^{-1}\)s\(^{-1}\). This excess lowers the driving force while the precipitate grows. It does not alter \(r^*\) at a given bath value: at the saddle both exchanges are in equilibrium, the net fluxes vanish, and so does the local excess.

Numbers in the example were calculated in double precision.
